**Augmentation formula for local operators, tried on SiO**

For separate spheres and complete partial waves, ⟨ψ|A|ψ⟩ equals the smooth term ⟨ψ̃|A|ψ̃⟩ plus, for each sphere, the all-electron term ⟨ψ¹|A|ψ¹⟩ minus the pseudo term ⟨ψ̃¹|A|ψ̃¹⟩. Here ψ is the all-electron orbital, ψ̃ its smooth partner, and ψ¹ and ψ̃¹ are their partial-wave expansions in a sphere. The program asserts that this sum agrees, within stated numerical limits, with analytic Gaussian integrals for the norm, kinetic energy, Coulomb operator and density at the Si nucleus. It also asserts that the error of incomplete wave sets (formula minus direct value) agrees with minus the separately computed remainder 2Re⟨ψ¹−ψ̃¹|A|ψ̃−ψ̃¹⟩, summed over the spheres. A one-dimensional model asserts that the formula holds for separate regions and fails for overlapping regions or a nonlocal operator. For the highest σ orbital of SiO, taken from a density-fitted LDA calculation in the def2-TZVP basis, the augmented kinetic energy is 55.4187 eV against 55.4189 eV directly. The bare orbital on the same 0.12 Å grid is off by −0.89 eV, an error that depends strongly on where the grid points lie relative to the nuclei. With one wave per channel from a free-atom potential the kinetic error is 0.61 eV, and with two it is 0.13 eV. In this basis only the first s and p waves are bound atomic orbitals.

## Check in Python

```python
# Result under test: for a local operator A, non-overlapping spheres and partial
# waves complete for the state,
#   <psi|A|psi> = <ps|A|ps> + sum_spheres ( <psi1|A|psi1> - <ps1|A|ps1> ),
# psi  : all-electron orbital        ps  : smooth pseudo orbital
# psi1 : its all-electron partial-wave expansion inside a sphere
# ps1  : the pseudo partial-wave expansion with the same coefficients
# For incomplete waves the missing part is 2 <psi1-ps1|A|ps-ps1> per sphere.
# Direct side: analytic Gaussian integrals. Augmented side: numerical quadrature.
# Internal units are atomic units; Si is at the origin and O on the z axis.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS', 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from numpy.polynomial import Polynomial, Chebyshev, Legendre
from numpy.polynomial.legendre import leggauss
from scipy import constants, linalg
from scipy.interpolate import CubicSpline
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
BOHR = constants.physical_constants['Bohr radius'][0] * 1e10
HARTREE = constants.physical_constants['Hartree energy in eV'][0]
bond_A, radii_A, spacing_A = 1.51, (0.90, 0.60), 0.12
bond = bond_A / BOHR
radii = [value / BOHR for value in radii_A]
centres = np.array([[0.0, 0.0, 0.0], [0.0, 0.0, bond]])
assert sum(radii) < bond


# ---- one-dimensional model: roles of non-overlap and locality ----
def model_error(separation, nonlocal_operator):
    x = np.linspace(-1, 1, 801)
    dx = x[1] - x[0]
    pseudo = 1 + 0.3 * x - 0.5 * x**2
    if nonlocal_operator:
        operator = np.exp(-abs(x[:, None] - x[None, :]) / 0.3) * dx
    else:
        operator = np.diag(1 / (x**2 + 0.1))

    def expect(f, g):
        return f @ operator @ g * dx

    formula, differences = expect(pseudo, pseudo), []
    for centre in (-separation / 2, separation / 2):
        inside = abs(x - centre) < 0.3
        bump = np.where(inside, (1 - ((x - centre) / 0.3)**2)**2, 0)
        pseudo_waves = np.array([x**k * inside for k in range(3)])
        true_waves = pseudo_waves * (1 + bump)
        gram = (pseudo_waves * bump) @ pseudo_waves.T
        c = np.linalg.solve(gram, (pseudo_waves * bump) @ pseudo)
        true1, pseudo1 = c @ true_waves, c @ pseudo_waves
        formula += expect(true1, true1) - expect(pseudo1, pseudo1)
        differences.append(true1 - pseudo1)
    full = pseudo + sum(differences)
    return expect(full, full) - formula, 2 * expect(*differences)


apart, _ = model_error(0.8, False)
overlapping, overlap_term = model_error(0.3, False)
nonlocal_error, _ = model_error(0.8, True)
assert abs(apart) < 1e-9
assert abs(overlapping) > 1e-3 and abs(overlapping - overlap_term) < 1e-8
assert abs(nonlocal_error) > 1e-3


# ---- all-electron molecule ----
def build_molecule(basis):
    return gto.M(atom=[['Si', tuple(centres[0])], ['O', tuple(centres[1])]],
                 unit='Bohr', basis=basis, verbose=0)


def kohn_sham(molecule, xc='lda,vwn'):
    mf = dft.RKS(molecule).density_fit(auxbasis='def2-universal-jfit')
    mf.xc = xc
    mf.grids.level = 2
    return mf


def angular_labels(molecule):
    momenta, axial = [], []
    for shell in range(molecule.nbas):
        l = molecule.bas_angular(shell)
        for _ in range(molecule.bas_nctr(shell)):
            for k in range(2 * l + 1):
                momenta.append(l)
                axial.append(k == (2 if l == 1 else l))
    return np.array(momenta), np.array(axial)


def sigma_orbitals(molecule, energies, coefficients):
    """Occupied valence orbitals symmetric about the bond (6 core orbitals)."""
    _, axial = angular_labels(molecule)
    valence = coefficients[:, 6:11].copy()
    keep = (valence[axial]**2).sum(0) > (valence[~axial]**2).sum(0)
    assert keep.sum() == 3
    valence[~axial] = 0
    return valence[:, keep], energies[6:11][keep]


def direct_values(molecule, vector):
    """Norm, kinetic energy, <1/distance to Si>, density at the Si nucleus."""
    with molecule.with_rinv_origin((0.0, 0.0, 0.0)):
        inverse_distance = molecule.intor('int1e_rinv')
    matrices = (molecule.intor('int1e_ovlp'), molecule.intor('int1e_kin'),
                inverse_distance)
    at_nucleus = molecule.eval_gto('GTOval_sph', np.zeros((1, 3)))[0] @ vector
    return np.array([vector @ m @ vector for m in matrices] + [at_nucleus**2])


mol = build_molecule('def2-tzvp')
mean_field = kohn_sham(mol)
mean_field.conv_tol = 1e-8
mean_field.kernel()
assert mean_field.converged
sigma, sigma_energy = sigma_orbitals(mol, mean_field.mo_energy,
                                     mean_field.mo_coeff)


def orbital_fields(points, vectors):
    """Value and three gradient components of orbitals at the points."""
    blocks = np.array_split(points, len(points) // 10000 + 1)
    return np.concatenate([mol.eval_gto('GTOval_sph_deriv1', b) @ vectors
                           for b in blocks], axis=1)


# ---- partial waves ----
def smooth_match(profile, l, radius):
    """Even polynomial times r^l matching value and three derivatives."""
    fit = Chebyshev.interpolate(profile, 12, domain=[0.9 * radius, 1.1 * radius])
    powers = [Polynomial.basis(l + 2 * k) for k in range(4)]
    matrix = [[p.deriv(j)(radius) for p in powers] for j in range(4)]
    target = [fit.deriv(j)(radius) for j in range(4)]
    coefficients = np.zeros(l + 7)
    coefficients[l::2] = np.linalg.solve(matrix, target)
    return Polynomial(coefficients)


def wave_field(value, slope, l, rel, r):
    unit = rel / r[:, None]
    mu = unit[:, 2]
    P = Legendre.basis(l)
    polar = np.array([0.0, 0.0, 1.0]) - mu[:, None] * unit
    gradient = (slope * P(mu))[:, None] * unit \
        + (value / r * P.deriv()(mu))[:, None] * polar
    return np.vstack([value * P(mu), gradient.T])


shell_mu, shell_weight = leggauss(24)
shell_cache = {}


def basis_on_shells(site, r):
    """Basis functions on spherical shells, stored for reuse."""
    key = (site, r.tobytes())
    if key not in shell_cache:
        points = np.stack([np.outer(r, np.sqrt(1 - shell_mu**2)),
                           np.zeros((len(r), len(shell_mu))),
                           np.outer(r, shell_mu) + centres[site][2]], axis=-1)
        shell_cache[key] = mol.eval_gto('GTOval_sph', points.reshape(-1, 3))
    return shell_cache[key]


class PartialWave:
    """Angular-momentum component l of an orbital about one nucleus."""
    def __init__(self, vector, l, site):
        self.l, self.radius = l, radii[site]
        angular = (2 * l + 1) / 2 * shell_weight * Legendre.basis(l)(shell_mu)

        def profile(r):
            r = np.atleast_1d(r)
            values = basis_on_shells(site, r) @ vector
            return values.reshape(len(r), len(shell_mu)) @ angular

        t = np.linspace(0, 1, 601)
        self.true = CubicSpline(t, profile(self.radius * t**2))
        self.pseudo = smooth_match(profile, l, self.radius)

    def fields(self, rel):
        r = np.linalg.norm(rel, axis=1)
        t = np.sqrt(r / self.radius)
        true_slope = self.true(t, 1) / (2 * self.radius * t)
        return (wave_field(self.true(t), true_slope, self.l, rel, r),
                wave_field(self.pseudo(r), self.pseudo.deriv()(r), self.l, rel, r))


def atomic_waves(symbol, site, core_count):
    """Two lowest non-core solutions for each l=0,1,2, axial component
    (only the first s and p are bound in this basis),
    in the LDA potential of a spherical minimal-basis atomic density."""
    atom = gto.M(atom=symbol + ' 0 0 0', basis='def2-tzvp', spin=0, verbose=0)
    amf = kohn_sham(atom)
    density = np.asarray(amf.get_init_guess(atom, 'minao'))
    fock = amf.get_hcore() + np.asarray(amf.get_veff(atom, density))
    overlap = atom.intor('int1e_ovlp')
    momenta, axial = angular_labels(atom)
    start = mol.aoslice_by_atom()[site][2]
    result = []
    for l in range(3):
        index = np.where((momenta == l) & axial)[0]
        block = np.ix_(index, index)
        _, c = linalg.eigh(fock[block], overlap[block])
        for k in range(2):
            vector = np.zeros(mol.nao_nr())
            vector[start + index] = c[:, core_count[l] + k]
            result.append((k, PartialWave(vector, l, site)))
    return result


molecular_set = [[PartialWave(sigma[:, s], l, site) for l in range(3)
                  for s in (0, 2)] for site in (0, 1)]
atomic = [atomic_waves('Si', 0, (2, 1, 0)), atomic_waves('O', 1, (1, 0, 0))]
atomic_two = [[wave for _, wave in site] for site in atomic]
atomic_one = [[wave for k, wave in site if k == 0] for site in atomic]
shell_cache.clear()


# ---- augmentation ----
def sphere_quadrature(site):
    t, wt = leggauss(140)
    t, wt = (t + 1) / 2, wt / 2
    mu, wm = leggauss(30)
    r = radii[site] * t**2
    rel = np.stack([np.outer(r, np.sqrt(1 - mu**2)), np.zeros((140, 30)),
                    np.outer(r, mu)], axis=-1).reshape(-1, 3)
    weight = np.outer(2 * np.pi * r**2 * 2 * radii[site] * t * wt, wm).ravel()
    return rel, weight, orbital_fields(rel + centres[site], sigma)


spheres = [sphere_quadrature(site) for site in (0, 1)]
sigma_at_nucleus = mol.eval_gto('GTOval_sph', np.zeros((1, 3)))[0] @ sigma


def bare(r):
    return 1 / r


soft_polynomial = smooth_match(bare, 0, radii[0])


def soft(r):
    return np.where(r < radii[0], soft_polynomial(r), 1 / r)


def integrals(f, g, points, weight, potential):
    v = potential(np.linalg.norm(points, axis=1))
    product = weight * f[0] * g[0]
    return np.array([product.sum(), 0.5 * (weight * (f[1:] * g[1:]).sum(0)).sum(),
                     (product * v).sum(), 0.0])


def augmented(state, dataset, points, weight, sigma_fields, potential):
    """Smooth part, sphere corrections and incompleteness remainder."""
    smooth_field = sigma_fields @ state
    correction, remainder = np.zeros(4), np.zeros(4)
    for site, waves in enumerate(dataset):
        rel, w, sphere_sigma = spheres[site]
        sphere_points = rel + centres[site]
        psi = sphere_sigma @ state
        pairs = [wave.fields(rel) for wave in waves]
        true = np.array([pair[0] for pair in pairs])
        pseudo = np.array([pair[1] for pair in pairs])
        x = np.linalg.norm(rel, axis=1) / radii[site]
        dual = pseudo[:, 0] * (w * x**4 * (1 - x**2))
        c = np.linalg.solve(dual @ true[:, 0].T, dual @ psi[0])
        true1 = np.tensordot(c, true, 1)
        pseudo1 = np.tensordot(c, pseudo, 1)
        pseudo_psi = psi - true1 + pseudo1
        projected = np.linalg.solve(dual @ pseudo[:, 0].T, dual @ pseudo_psi[0])
        assert np.allclose(projected, c, atol=1e-6, rtol=1e-6)
        correction += integrals(true1, true1, sphere_points, w, bare) \
            - integrals(pseudo1, pseudo1, sphere_points, w, potential)
        remainder += 2 * integrals(true1 - pseudo1, pseudo_psi - pseudo1,
                                   sphere_points, w, bare)
        grid_rel = points - centres[site]
        inside = np.where(np.linalg.norm(grid_rel, axis=1) < radii[site])[0]
        for amplitude, wave in zip(c, waves):
            a, b = wave.fields(grid_rel[inside])
            smooth_field[:, inside] -= amplitude * (a - b)
        if site == 0:
            s_waves = [(a, q) for a, q in zip(c, waves) if q.l == 0]
            true0 = sum(a * float(q.true(0.0)) for a, q in s_waves)
            pseudo0 = sum(a * float(q.pseudo(0.0)) for a, q in s_waves)
            smooth0 = sigma_at_nucleus @ state - true0 + pseudo0
            correction[3] += true0**2 - pseudo0**2
            remainder[3] += 2 * (true0 - pseudo0) * (smooth0 - pseudo0)
    smooth = integrals(smooth_field, smooth_field, points, weight, potential)
    smooth[3] = smooth0**2
    return smooth, correction, remainder


# ---- uniform grid (symmetry-reduced) and atom-centred grid ----
h = spacing_A / BOHR
ix, iy = np.triu_indices(50)
z = h * np.arange(-50, int(round((bond_A + 6) / spacing_A)) + 1)
uniform = np.stack([np.repeat((ix + 0.5) * h, len(z)),
                    np.repeat((iy + 0.5) * h, len(z)), np.tile(z, len(ix))], axis=1)
uniform_weight = np.repeat(np.where(ix == iy, 4.0, 8.0), len(z)) * h**3
centred = dft.gen_grid.Grids(mol)
centred.atom_grid = {'Si': (90, 434), 'O': (75, 434)}
centred.prune = None
centred.build()
uniform_fields = orbital_fields(uniform, sigma)
centred_fields = orbital_fields(centred.coords, sigma)

homo = np.array([0.0, 0.0, 1.0])
middle = np.array([0.0, 1.0, 0.0])
mixture = np.array([1.0, 0.0, 1.0]) / np.sqrt(2)
direct = direct_values(mol, sigma @ homo)
smooth, correction, _ = augmented(homo, molecular_set, uniform,
                                  uniform_weight, uniform_fields, soft)
uniform_error = smooth + correction - direct
# limits set by the 0.12 angstrom grid and the omitted l>2 waves
assert np.all(abs(uniform_error) < [5e-4, 5e-3, 1e-3, 1e-4])
raw_field = uniform_fields @ homo
raw_error = (integrals(raw_field, raw_field, uniform, uniform_weight, bare)
             - direct)[:3]
assert abs(raw_error[1:]).sum() > 5 * abs(uniform_error[1:3]).sum()

cases = [('two molecular waves, HOMO', molecular_set, homo),
         ('two molecular waves, mixture', molecular_set, mixture),
         ('two molecular waves, middle sigma', molecular_set, middle),
         ('one atomic wave, HOMO', atomic_one, homo),
         ('two atomic waves, HOMO', atomic_two, homo)]
outcomes = []
for name, dataset, state in cases:
    parts = augmented(state, dataset, centred.coords, centred.weights,
                      centred_fields, bare)
    error = parts[0] + parts[1] - direct_values(mol, sigma @ state)
    # limits set by the atom-centred quadrature
    assert np.all(abs(error + parts[2]) < [1e-4, 1e-3, 3e-4, 1e-4]), name
    outcomes.append((name, error, -parts[2]))
for _, error, _ in outcomes[:2]:
    assert np.all(abs(error) < [1e-4, 1e-3, 3e-4, 1e-4])
assert abs(outcomes[3][1][:3]).sum() > 5 * abs(outcomes[0][1][:3]).sum()


# ---- effects left out of the example: one diagonalization, fixed density ----
def fixed_density_change(molecule, density, xc='lda,vwn', relativistic=False):
    mf = kohn_sham(molecule, xc)
    if relativistic:
        core = scf.RHF(molecule).sfx2c1e().get_hcore()
    else:
        core = mf.get_hcore()
    fock = core + np.asarray(mf.get_veff(molecule, density))
    energies, vectors = linalg.eigh(fock, molecule.intor('int1e_ovlp'))
    orbitals, levels = sigma_orbitals(molecule, energies, vectors)
    other = direct_values(molecule, orbitals[:, 2])
    return ((levels[2] - sigma_energy[2]) * HARTREE,
            (other[1] - direct[1]) * HARTREE, 100 * (other[3] / direct[3] - 1))


density = np.asarray(mean_field.make_rdm1())
large = build_molecule('unc-def2-tzvp')
large_overlap = large.intor('int1e_ovlp')
transfer = np.linalg.solve(large_overlap,
                           gto.intor_cross('int1e_ovlp', large, mol))
large_density = transfer @ density @ transfer.T
assert abs(np.sum(large_density * large_overlap) - mol.nelectron) < 1e-5
neglected = [
    ('scalar relativity (no picture change, nonrelativistic contraction)',
     fixed_density_change(mol, density, relativistic=True)),
    ('uncontracted basis', fixed_density_change(large, large_density)),
    ('PBE instead of LDA', fixed_density_change(mol, density, xc='pbe,pbe'))]

# ---- report ----
scale = np.array([1, HARTREE, HARTREE, BOHR**-3])
print(f'SiO bond length: {bond_A:.2f} angstrom')
print(f'sphere radii Si, O: {radii_A[0]:.2f}, {radii_A[1]:.2f} angstrom')
print(f'gap between spheres: {bond_A - sum(radii_A):.2f} angstrom')
print(f'uniform grid spacing: {spacing_A:.2f} angstrom')
print('sigma orbital energies (low, middle, HOMO): '
      + ', '.join(f'{e * HARTREE:.3f}' for e in sigma_energy) + ' eV')
print('HOMO, two molecular waves, uniform grid: smooth | correction | sum | direct')
names = ('norm (no unit)', 'kinetic energy (eV)', 'Coulomb <1/r_Si> (eV)',
         'density at Si nucleus (1/angstrom^3)')
for k, name in enumerate(names):
    row = np.array([smooth[k], correction[k], smooth[k] + correction[k],
                    direct[k]]) * scale[k]
    print(f'  {name}: ' + ' | '.join(f'{value:.5f}' for value in row))
print(f'kinetic energy, sum and direct: {smooth[1] + correction[1]:.6f}, '
      f'{direct[1]:.6f} hartree')
print('bare all-electron orbital on the same grid, error:')
print(f'  norm {raw_error[0]:.5f}; kinetic {raw_error[1] * HARTREE:.4f} eV; '
      f'Coulomb {raw_error[2] * HARTREE:.4f} eV')
print('atom-centred grid: error of formula / predicted from remainder')
for name, error, predicted in outcomes:
    e, p = error * scale, predicted * scale
    print(f'  {name}:')
    print(f'    norm {e[0]:.6f} / {p[0]:.6f}; kinetic {e[1]:.5f} / {p[1]:.5f} eV')
    print(f'    Coulomb {e[2]:.5f} / {p[2]:.5f} eV; '
          f'density {e[3]:.5f} / {p[3]:.5f} 1/angstrom^3')
print('1D model, direct minus formula (model units):')
print(f'  separate regions, local operator: {apart:.1e}')
print(f'  overlapping regions: {overlapping:.5f}, '
      f'predicted overlap term: {overlap_term:.5f}')
print(f'  separate regions, nonlocal operator: {nonlocal_error:.5f}')
print('left-out effects on HOMO at fixed density:')
print('  (orbital energy, kinetic energy, density at Si nucleus)')
for name, (shift, kinetic, density_change) in neglected:
    print(f'  {name}: {shift:.4f} eV, {kinetic:.4f} eV, {density_change:.2f} %')
print('verified')
```

It prints:

```
SiO bond length: 1.51 angstrom
sphere radii Si, O: 0.90, 0.60 angstrom
gap between spheres: 0.01 angstrom
uniform grid spacing: 0.12 angstrom
sigma orbital energies (low, middle, HOMO): -23.267, -10.742, -7.536 eV
HOMO, two molecular waves, uniform grid: smooth | correction | sum | direct
  norm (no unit): 0.94107 | 0.05893 | 1.00000 | 1.00000
  kinetic energy (eV): 27.04250 | 28.37623 | 55.41873 | 55.41886
  Coulomb <1/r_Si> (eV): 10.78738 | 1.89836 | 12.68574 | 12.68595
  density at Si nucleus (1/angstrom^3): 0.01053 | 3.46643 | 3.47696 | 3.47696
kinetic energy, sum and direct: 2.036601, 2.036605 hartree
bare all-electron orbital on the same grid, error:
  norm -0.00121; kinetic -0.8877 eV; Coulomb -0.4243 eV
atom-centred grid: error of formula / predicted from remainder
  two molecular waves, HOMO:
    norm -0.000000 / 0.000000; kinetic -0.00010 / -0.00000 eV
    Coulomb -0.00004 / -0.00004 eV; density 0.00000 / 0.00000 1/angstrom^3
  two molecular waves, mixture:
    norm 0.000000 / 0.000000; kinetic -0.00010 / -0.00000 eV
    Coulomb 0.00000 / 0.00000 eV; density 0.00000 / 0.00000 1/angstrom^3
  two molecular waves, middle sigma:
    norm -0.000519 / -0.000519; kinetic -0.27015 / -0.27006 eV
    Coulomb 0.01471 / 0.01471 eV; density 0.26591 / 0.26591 1/angstrom^3
  one atomic wave, HOMO:
    norm 0.001299 / 0.001299; kinetic 0.60705 / 0.60715 eV
    Coulomb 0.01505 / 0.01506 eV; density -0.10728 / -0.10728 1/angstrom^3
  two atomic waves, HOMO:
    norm 0.000601 / 0.000602; kinetic 0.13494 / 0.13503 eV
    Coulomb 0.00492 / 0.00492 eV; density 0.06195 / 0.06195 1/angstrom^3
1D model, direct minus formula (model units):
  separate regions, local operator: 5.3e-15
  overlapping regions: 0.95020, predicted overlap term: 0.95020
  separate regions, nonlocal operator: 0.20368
left-out effects on HOMO at fixed density:
  (orbital energy, kinetic energy, density at Si nucleus)
  scalar relativity (no picture change, nonrelativistic contraction): -0.0304 eV, 0.2301 eV, -3.24 %
  uncontracted basis: -0.0060 eV, 0.1324 eV, 1.31 %
  PBE instead of LDA: 0.0803 eV, -0.5431 eV, -2.62 %
verified
```
